# Field to reach a phonon threshold within one momentum lifetime

## The failure of the linear law

At low field the drift velocity of carriers in a channel is $v=\mu F$, where $\mu$ is the mobility and $F$ the magnitude of the field along the channel. Nothing in this law says where it stops. Take a mobility of $98.5\ \mathrm{cm^2/Vs}$ and a field of $1.87\times10^5$ V/cm. The product is $1.84\times10^7$ cm/s, about six times a rough saturation velocity of $3\times10^6$ cm/s for a monolayer MoS$_2$ channel. If the drift velocity has saturated at this field, a current computed from the linear law at the same carrier density is too large by the same factor.

The linear law contains no field scale. One such scale is set by energy. A carrier that gains enough energy between collisions can emit an optical phonon, a process closed to it at low energy. The estimate below finds the field at which a carrier starting at rest gains this energy in one momentum lifetime. The first correction for a band that is not parabolic is small. Random flight times, repeated collisions and thermal motion change the picture much more, and they show what the estimate can be used for.

## Leading order: a parabolic band

The carrier has an isotropic effective mass $m=0.5\,m_0$, with $m_0$ the free-electron mass. The phonon energy is $E_{\rm ph}=48$ meV and the momentum lifetime is $\tau=28$ fs. Let $e>0$ be the elementary charge and let $x$ point along the force. For an electron this direction is opposite to the field, but only the magnitude $F$ enters.

Without collisions, Newton's law for the crystal momentum $p$ is

$$\frac{dp}{dt}=eF,\qquad p(0)=0,\qquad\text{so}\qquad p(t)=eFt .$$

In a parabolic band the kinetic energy is

$$E(t)=\frac{p^2}{2m}=\frac{(eFt)^2}{2m}.$$

The threshold is to be reached at $t=\tau$. Setting $E(\tau)=E_{\rm ph}$, multiplying by $2m$ and taking the positive root gives $eF\tau=\sqrt{2mE_{\rm ph}}$, hence

$$F_{\rm th}=\frac{\sqrt{2mE_{\rm ph}}}{e\tau}.$$

For the numbers, $m=4.555\times10^{-31}$ kg and $E_{\rm ph}=7.690\times10^{-21}$ J. The threshold momentum is

$$p_{\rm th}=\sqrt{2(4.555\times10^{-31})(7.690\times10^{-21})}=8.37\times10^{-26}\ \mathrm{kg\,m/s},$$

and the field is

$$F_{\rm th}=\frac{8.37\times10^{-26}}{(1.602\times10^{-19})(28\times10^{-15})}\ \mathrm{V/m}
=1.87\times10^5\ \mathrm{V/cm},$$

or about 0.19 MV/cm.

The distance travelled follows from integrating $v=eFt/m$:

$$L=\int_0^\tau\frac{eF_{\rm th}t}{m}\,dt=\frac{eF_{\rm th}\tau^2}{2m}=2.57\ \mathrm{nm}.$$

The work done is $eF_{\rm th}L=(eF_{\rm th}\tau)^2/(2m)=E_{\rm ph}$, as energy conservation requires.

The formula also fixes the sensitivity to the inputs. At fixed $\tau$ and $E_{\rm ph}$, a mass 10 percent larger raises the field by the factor $\sqrt{1.1}$, to $1.96\times10^5$ V/cm. If the mobility is held fixed instead, the trend reverses. If the momentum lifetime does not depend on energy, $\mu=e\tau/m$, so $\tau=m\mu/e$ and

$$F_{\rm th}=\frac{\sqrt{2mE_{\rm ph}}}{m\mu}=\frac1\mu\sqrt{\frac{2E_{\rm ph}}{m}} .$$

A heavier carrier with the same mobility has a longer lifetime, which more than makes up for its larger threshold momentum. This form also shows that $\mu F_{\rm th}$ equals the velocity at threshold, $\sqrt{2E_{\rm ph}/m}$. That is the velocity found in the opening paragraph.

## First correction: a band that is not parabolic

A real band departs from a parabola as energy rises. A two-band model gives the size of the effect. Let $E_g$ be the gap and measure $E$ from the conduction-band edge, which lies $E_g/2$ above midgap. The model has

$$\left(E+\frac{E_g}{2}\right)^2=\left(\frac{E_g}{2}\right)^2+v_0^2p^2 .$$

Expanding the left side and cancelling $(E_g/2)^2$ gives $E^2+E_gE=v_0^2p^2$. At small $p$ this becomes $E\simeq v_0^2p^2/E_g$. To obtain the band-edge mass $m$ we need $v_0^2=E_g/(2m)$. Dividing by $E_g$ then yields

$$E\left(1+\frac{E}{E_g}\right)=\frac{p^2}{2m}.$$

The force law still gives $p(\tau)=eF\tau$. Put $E=E_{\rm ph}$ and define $\varepsilon=E_{\rm ph}/E_g$. The required field is

$$F=F_{\rm th}\sqrt{1+\varepsilon}
=F_{\rm th}\left(1+\frac{\varepsilon}{2}+O(\varepsilon^2)\right).$$

The error of the first-order form can be bounded. Multiplying and dividing by the sum of the two terms gives

$$1+\frac{\varepsilon}{2}-\sqrt{1+\varepsilon}
=\frac{\varepsilon^2/4}{1+\varepsilon/2+\sqrt{1+\varepsilon}}
\le\frac{\varepsilon^2}{8},$$

because the denominator is at least 2 for $\varepsilon\ge0$.

With a rough gap of 2 eV, $\varepsilon=0.048/2=0.024$. The correction is $+1.2$ percent of $F_{\rm th}$, and the field becomes $1.89\times10^5$ V/cm. The error of the first-order form is below $10^{-4}$ of $F_{\rm th}$. These figures belong to the isotropic two-band model. The K valley of monolayer MoS$_2$ is trigonally warped, so the real correction depends on the direction of the field; a three-band tight-binding model gives values between about 0 and 4 percent.

The sign has a mechanical reason. Differentiating the dispersion relation with respect to $p$ gives

$$\left(1+\frac{2E}{E_g}\right)\frac{dE}{dp}=\frac pm .$$

The velocity $dE/dp$ is therefore smaller than $p/m$. In a given time the carrier covers less distance, the field does less work on it, and a larger field is needed.

## Flights do not all last one lifetime

The lifetime is a mean, not a fixed interval between collisions. Suppose that collisions occur at a constant rate $1/\tau$ and send the carrier in a random direction. Isotropic scattering makes the momentum lifetime equal to the mean free-flight time. The probability that a flight lasts longer than $t$ is $e^{-t/\tau}$.

At a field $F$, the carrier needs the time $t_*=p_{\rm th}/(eF)=\tau F_{\rm th}/F$ to reach threshold. The fraction of flights from rest that get there is

$$P(F)=e^{-t_*/\tau}=e^{-F_{\rm th}/F}.$$

At $F_{\rm th}$ this is $1/e=0.37$. To find the field at which 10 percent succeed, set $e^{-F_{\rm th}/F}=0.1$ and take logarithms:

$$F=\frac{F_{\rm th}}{\ln10}=8.1\times10^4\ \mathrm{V/cm}.$$

The fraction rises smoothly with field, so $F_{\rm th}$ does not mark a sudden onset.

The mean energy at the end of a flight needs the mean square flight time. Integrating by parts twice,

$$\langle t^2\rangle=\int_0^\infty t^2\,\frac{e^{-t/\tau}}{\tau}\,dt=2\tau^2 ,$$

so at $F_{\rm th}$

$$\langle E_{\rm end}\rangle=\frac{(eF_{\rm th})^2\,2\tau^2}{2m}=2E_{\rm ph}=96\ \mathrm{meV}.$$

The few long flights raise this mean, since energy grows as the square of time. The calculation keeps the collision rate constant above threshold. In a real channel phonon emission adds to the rate there and cuts the long flights short. Reaching threshold permits emission; it does not make it immediate.

## A second limit: many elastic collisions

A collision can destroy the direction of motion without removing energy. Energy gained in one flight is then carried into the next, and a smaller field is enough if the carrier has more time.

Take elastic, isotropic collisions at a constant rate $1/\tau$. In a short time $dt$ a fraction $dt/\tau$ of the carriers is scattered, and their mean momentum becomes zero. Hence

$$\frac{d\langle p_x\rangle}{dt}=eF-\frac{\langle p_x\rangle}{\tau},
\qquad
\langle p_x\rangle=eF\tau\left(1-e^{-t/\tau}\right)$$

for carriers starting at rest. Collisions leave the energy unchanged, so the mean energy grows only by the work of the field:

$$\frac{d\langle E\rangle}{dt}=eF\,\frac{\langle p_x\rangle}{m}
=\frac{e^2F^2\tau}{m}\left(1-e^{-t/\tau}\right).$$

Integrating from zero and writing $s=t/\tau$,

$$\langle E\rangle=\frac{(eF\tau)^2}{m}\,g(s),\qquad g(s)=s-1+e^{-s}.$$

Now require $\langle E\rangle=E_{\rm ph}$ after $s$ lifetimes. Since $E_{\rm ph}=(eF_{\rm th}\tau)^2/(2m)$, the field is

$$F(s)=\frac{F_{\rm th}}{\sqrt{2g(s)}} .$$

**Short times.** Expanding the exponential gives $2g=s^2(1-s/3+\cdots)$, and therefore

$$F(s)\simeq\frac{F_{\rm th}}{s}\left(1+\frac s6\right),\qquad s\ll1 .$$

The leading term is collisionless motion. The correction is positive because early collisions turn some carriers away from the direction of the force.

**Long times.** The exponential dies out and $2g\simeq2s(1-1/s)$. Expanding the inverse square root,

$$F(s)\simeq\frac{F_{\rm th}}{\sqrt{2s}}\left(1+\frac1{2s}\right),\qquad s\gg1 .$$

The leading term is steady Joule heating of the carriers: $\langle E\rangle\simeq e\mu F^2t$. The correction accounts for the initial delay, about one lifetime, before the drift velocity is established.

For ten lifetimes the leading term is $1.87\times10^5/\sqrt{20}=4.2\times10^4$ V/cm. The first correction multiplies it by 1.05 and gives $4.4\times10^4$ V/cm, which agrees with the full expression to the digits shown. In this model a field less than a quarter of $F_{\rm th}$ brings the mean energy to threshold, provided no energy is lost for 280 fs. This proviso is strong: carriers in the upper part of the distribution pass the threshold before the mean does and can then emit phonons.

## Starting warm

At 300 K the thermal energy $k_BT$ is 25.9 meV, more than half the phonon energy. Rest is therefore a poor description of the initial state. Suppose that the carriers start with a Maxwell distribution at this temperature. Each momentum component has variance $mk_BT$, so the mean energy in two dimensions is

$$\frac{\langle p_{0x}^2\rangle+\langle p_{0y}^2\rangle}{2m}=k_BT .$$

A two-dimensional parabolic band has a constant density of states. The energy distribution is then $e^{-E/k_BT}/(k_BT)$, and the fraction already above threshold before the flight is

$$\int_{E_{\rm ph}}^\infty\frac{e^{-E/k_BT}}{k_BT}\,dE=e^{-E_{\rm ph}/k_BT}=0.16 .$$

After a collisionless flight of duration $\tau$ the mean energy is

$$\frac{\langle(p_{0x}+eF\tau)^2+p_{0y}^2\rangle}{2m}
=k_BT+\frac{(eF\tau)^2}{2m}.$$

The cross term $eF\tau\langle p_{0x}\rangle/m$ vanishes because the initial distribution is symmetric. Requiring the mean to equal $E_{\rm ph}$ gives

$$F=F_{\rm th}\sqrt{1-\frac{k_BT}{E_{\rm ph}}}=1.27\times10^5\ \mathrm{V/cm}.$$

For a cold channel the root becomes $1-k_BT/(2E_{\rm ph})$ to first order. At 300 K this truncated form gives $1.36\times10^5$ V/cm, about 8 percent above the full expression, because $k_BT/E_{\rm ph}=0.54$ is not small. The full root should be used here.

At $F_{\rm th}$ itself, 61 percent of the warm carriers are above threshold after the flight. A geometrical argument explains why this exceeds one half. The momentum distribution is now centred at $p_x=p_{\rm th}$, so half of the carriers have $p_x>p_{\rm th}$ and are certainly above threshold. Others have $p_x<p_{\rm th}$ but enough transverse momentum to lie outside the circle $p_x^2+p_y^2=p_{\rm th}^2$.

The Maxwell distribution requires low filling of the band. For spin-valley degeneracy $g_s=4$, integrating the Fermi function over the constant density of states gives

$$n=N\ln(1+e^\eta),\qquad N=\frac{g_smk_BT}{2\pi\hbar^2},$$

where $\eta$ is the chemical potential above the band edge divided by $k_BT$. The occupation of the band bottom is $1/(1+e^{-\eta})=1-1/(1+e^\eta)=1-e^{-n/N}$. At $n=10^{12}\ \mathrm{cm^{-2}}$ it is 0.09, so the Maxwell form is adequate at this density. This is a low density for a transistor that is switched on: at $10^{13}\ \mathrm{cm^{-2}}$ the same formula gives 0.60, and the Maxwell results of this section no longer apply.

## How classical is the flight?

A point carrier with a definite energy is a good picture if its path contains many radians of phase and its lifetime broadening is small. With final wave number $k=p_{\rm th}/\hbar$ and $L=p_{\rm th}\tau/(2m)$,

$$kL=\frac{p_{\rm th}^2\tau}{2m\hbar}=\frac{E_{\rm ph}\tau}{\hbar}=2.0 .$$

The phase accumulated along the path, $\int k\,dx$, is two thirds of this product, or 1.4, because the wave number grows from zero during the flight. The broadening scale $\hbar/\tau$ is 23.5 meV, about half the phonon energy. The two statements are one condition: the classical picture needs $E_{\rm ph}\tau/\hbar\gg1$, and here the ratio is only 2. The threshold is blurred on a scale comparable with itself. This is a further reason to read $F_{\rm th}$ as a scale of about $2\times10^5$ V/cm. The further digits quoted here serve only to compare formulas and to check the arithmetic.

## Higher energies and breakdown

The same flight can be followed beyond the phonon threshold. At $F_{\rm th}$ the momentum is $p=p_{\rm th}t/\tau$, so $p^2/(2m)=E_{\rm ph}(t/\tau)^2$. Inserting this in the two-band relation gives the time to reach energy $E$:

$$\frac t\tau=\sqrt{\frac{E(1+E/E_g)}{E_{\rm ph}}} .$$

For a higher valley at a rough 0.2 eV the ratio is 2.1, and a fraction $e^{-2.14}=0.12$ of flights from rest lasts that long. For an energy equal to the 2 eV gap the ratio is 9.1 and the fraction is $1.1\times10^{-4}$. Both fractions assume a constant collision rate; phonon emission above threshold lowers them. They also leave out energy gathered over several collisions. The second number has a further weakness: it extends the two-band relation to a wave number $9.1\,p_{\rm th}/\hbar\simeq7\ \mathrm{nm^{-1}}$, comparable with the size of the Brillouin zone, where a real band no longer follows that relation. It is a result of the model only and does not rule out impact ionization.

Tunnelling across the gap can be estimated from the same band relation. At a depth $u$ below the conduction-band edge, put $E=-u$ and $p=i\hbar\kappa$. Then

$$\hbar\kappa=\sqrt{2mu(1-u/E_g)} .$$

In a uniform field $dx=du/(eF)$. The tunnelling probability is of order $e^{-S}$ with

$$S=2\int\kappa\,dx=\frac{2\sqrt{2m}}{\hbar eF}\int_0^{E_g}\sqrt{u(1-u/E_g)}\,du .$$

With $u=E_gw$ the integral is $E_g^{3/2}\int_0^1\sqrt{w(1-w)}\,dw$. The graph of $\sqrt{w(1-w)}$ is a semicircle of radius $1/2$, with area $\pi/8$. Therefore

$$S=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar eF},$$

which is about 430 at $F_{\rm th}$. Tunnelling through a perfect, uniformly biased channel is negligible. Defects and the stronger fields near contacts are outside this result.

## The estimate beside a real channel

The mass, phonon energy and lifetime used here are rough values for electrons in monolayer MoS$_2$, and the mobility they imply is of the order expected when phonons alone limit transport. Many real devices have lower mobilities because defects and charged impurities also scatter. If such scattering halves $\tau$ at fixed mass, $F_{\rm th}$ doubles to $3.7\times10^5$ V/cm. The assumption of a start at rest fails at room temperature, and correcting it in the mean lowers the field to $1.27\times10^5$ V/cm. A uniform field $F_{\rm th}$ across a 100 nm channel requires 1.87 V, without contact drops; in a transistor the field is usually uneven and peaks near the drain.

Self-heating matters as well. With the rough saturation velocity $v_s=3\times10^6$ cm/s, the power per area is

$$env_sF_{\rm th}=(1.602\times10^{-19})(10^{12})(3\times10^6)(1.87\times10^5)
\simeq9\times10^4\ \mathrm{W/cm^2}.$$

For a rough thermal conductance to the substrate of $10^3\ \mathrm{W/(cm^2\,K)}$, the steady temperature rise is 90 K. The rise is proportional to $n$, so it grows tenfold at $10^{13}\ \mathrm{cm^{-2}}$ with the same inputs. If the conductance describes the interface alone, an oxide layer adds resistance in series: with a conductivity of 1.4 W/(m K), 90 nm of SiO$_2$ raises the result to about 150 K and 300 nm to about 280 K. Heat carried away through the contacts of a short channel is also left out. A hotter lattice holds more phonons and shortens $\tau$, which raises $F_{\rm th}$; hotter carriers start nearer the threshold, which lowers the field they need. The net shift is not calculated here.

For design, the linear law has to be abandoned well below $F_{\rm th}$. With the mobility and saturation velocity used here, $\mu F$ already equals $v_s$ at $F_{\rm th}/6.13\simeq3\times10^4$ V/cm. The field $F_{\rm th}$ answers a narrower question: how strongly a carrier must be driven to gain one optical-phonon energy from rest in a single mean flight. It does not predict the saturation velocity, which depends on the rates of all the scattering processes and on heating. The value of $v_s$ is an outside input, and emission of this one phonon does not account for it: a carrier that runs from rest to threshold and emits at once has a mean velocity of half the threshold velocity, about $9\times10^6$ cm/s, three times $v_s$. If the drift velocity is $v_s$ at $F_{\rm th}$, momentum balance gives an effective momentum lifetime $mv_s/(eF_{\rm th})\simeq4.6$ fs rather than 28 fs. The flight fractions above use the low-field lifetime and do not describe such a saturated channel. The numerical output lists the values behind the main estimates.

## Computed results

```
input mass: 0.5 m0
input phonon energy: 48 meV
input momentum lifetime: 28 fs
input temperature: 300 K
input gap (rough): 2 eV
input higher valley energy (rough): 0.2 eV
input carrier density: 1e+12 cm^-2
input spin-valley degeneracy: 4
input saturation velocity (rough): 3e+06 cm/s
input thermal conductance (rough): 1e+03 W/(cm^2 K)
threshold momentum: 8.37e-26 kg m/s
threshold field: 1.866e+05 V/cm
threshold field, converted: 0.1866 MV/cm
time to threshold from integrated motion: 28 fs
distance travelled: 2.57 nm
voltage across 100 nm at threshold field: 1.87 V
final velocity: 1.84e+07 cm/s
low-field mobility: 98.5 cm2/Vs
final / saturation velocity: 6.13
field for 10 percent heavier mass: 1.957e+05 V/cm
fraction of flights reaching threshold: 0.368
mean energy at end of random flight: 96 meV
field for 10 percent of flights to reach threshold: 8.1e+04 V/cm
field for mean threshold energy after 10 elastic lifetimes: 4.4e+04 V/cm
thermal energy: 25.9 meV
thermal fraction above threshold before flight: 0.156
thermal fraction above threshold after flight: 0.608
field for mean threshold energy from thermal start: 1.27e+05 V/cm
final wave number times distance: 2.04
lifetime broadening hbar/tau: 23.5 meV
threshold field with nonparabolic band: 1.888e+05 V/cm
nonparabolic field increase: 1.19 %
flight time to higher valley / lifetime: 2.14
chance of flight reaching higher valley: 0.118
flight time to gap energy / lifetime: 9.13
chance of flight reaching gap energy: 0.000109
tunnelling exponent: 431
occupation of band bottom: 0.0884
Joule power per area: 8.97e+04 W/cm^2
temperature rise: 89.7 K
```
